**Question.** An amorphous In-Ga-Zn oxide film carries electrons injected from one contact, and its traps are distributed exponentially in energy. The Mark–Helfrich law then reads

$$J_{\rm MH}=q^{1-l}\mu N_c\left[\frac{\varepsilon l}{N_t(l+1)}\right]^l\left[\frac{2l+1}{l+1}\right]^{l+1}\frac{V^{l+1}}{L^{2l+1}},\qquad l=\frac{T_c}{T}>1 .$$

How much of this follows from dimensional analysis? Where does the law hand over to Ohm's law and to the trap-free law, and what are the leading corrections on the way?

---

**Answer.** The exponents follow from dimensions, the prefactor from two integrations, and the crossovers from a single dimensionless voltage.

## Premises

The film is one-dimensional and in steady state, with constant mobility $\mu$ and permittivity $\varepsilon$, and diffusion is neglected. $J$, $V$ and the field $F$ are magnitudes, $q>0$, and $F=0$ at the injecting contact $x=0$. The trap density per unit energy is $(N_t/kT_c)\,e^{-E/kT_c}$, with depth $E$ measured down from the conduction-band edge.

The free density is $n=N_c y$, with $y=e^{-E_F/kT}$ and $E_F$ the depth of the quasi-Fermi level. If every trap deeper than $E_F$ is full and every shallower one empty (step occupation), then $n_t=N_t\,y^{1/l}$.

## Dimensional analysis

When trapped charge dominates, $J=q\mu N_c yF$ and $F'=qn_t/\varepsilon$ combine to

$$F^{1/l}F'=B,\qquad B=\frac{qN_t}{\varepsilon}\left(\frac{J}{q\mu N_c}\right)^{1/l}.$$

Only $B$, $L$ and $V$ remain. Since $B$ has the dimension of voltage$^{1+1/l}$ length$^{-(2+1/l)}$, $V^{l+1}\propto B^lL^{2l+1}$, hence $J\propto V^{l+1}/L^{2l+1}$.

Integration gives $F=[(l+1)Bx/l]^{l/(l+1)}$. A second integration gives $V$, and with it the constant:

$$J_{\rm MH}=q\mu N_c\frac VL\,C_l v^l,\quad v=\frac{\varepsilon V}{qN_tL^2},\quad C_l=\left(\frac{l}{l+1}\right)^l\left(\frac{2l+1}{l+1}\right)^{l+1}.$$

This is the law in the question.

## Low voltage: Ohm's law

Let fixed donors neutralise a background of $n_0$ free and $n_{t0}=N_t(n_0/N_c)^{1/l}\gg n_0$ trapped electrons. Put $F=F_0u$, with $F_0=J/(q\mu n_0)$ and $\lambda=\varepsilon F_0/(qn_{t0})$. Then

$$\lambda u'=u^{-1/l}-1 .$$

For $L\gg\lambda$ the field saturates at $F_0$, and the contact region lowers the voltage to $V=F_0(L-K_l\lambda)$, where

$$K_l=\int_0^1\frac{1-u}{u^{-1/l}-1}\,du=l\,[\psi(2l+1)-\psi(l+1)]$$

and $\psi$ is the digamma function. With $s=\varepsilon V/(qn_{t0}L^2)$,

$$J=\frac{q\mu n_0V}{L}\,(1+K_ls+\dots),\qquad s\ll1 .$$

For $s\gg1$, $U=u(L)$ is small. Expanding $1/(u^{-1/l}-1)=u^{1/l}+u^{2/l}+\dots$ gives

$$\frac L\lambda=\frac{l\,U^{1+1/l}}{l+1}+\frac{l\,U^{1+2/l}}{l+2}+\dots,\qquad \frac{V}{F_0\lambda}=\frac{l\,U^{2+1/l}}{2l+1}+\frac{l\,U^{2+2/l}}{2l+2}+\dots$$

Eliminating $U$ yields

$$J=J_{\rm MH}\left[1+\frac{(l+1)^2}{2(l+2)\,s}+\dots\right].$$

The two asymptotes meet at $C_lv^l=n_0/N_c$.

## High voltage: free charge

Now set $n_0=0$ and keep the free charge. With $\kappa=N_c/N_t$, $F_s=J/(q\mu N_c)$, $u=F/F_s=1/y$ and $\Lambda=\varepsilon F_s/(qN_t)$,

$$\Lambda u'=u^{-1/l}+\kappa u^{-1}.$$

To first order in $\kappa$, with $U=u(L)$,

$$\frac L\Lambda=\frac{l\,U^{1+1/l}}{l+1}-\frac{\kappa l}{2}U^{2/l},\qquad \frac{V}{F_s\Lambda}=\frac{l\,U^{2+1/l}}{2l+1}-\frac{\kappa l}{l+2}U^{1+2/l}.$$

Eliminating $U$ gives

$$J=J_{\rm MH}\left[1-\kappa\frac{l(l+1)(2l+1)}{2(l+2)}\,w^{l-1}+\dots\right],\qquad w=\frac{l(2l+1)}{(l+1)^2}\,v .$$

To leading order $w=U^{-1/l}$. The trap relation is extended formally into the contact region $y>1$, which occupies a fraction $w^{l+1}$ of the film.

At still higher voltage, let all traps be full, so that $n_t=N_t$. Expanding $F'=(q/\varepsilon)(N_t+n)$ for $n\gg N_t$ in the same way gives the Mott–Gurney law with its correction:

$$J=\frac98\varepsilon\mu\frac{V^2}{L^3}\left(1-\frac{2}{3v}+\dots\right).$$

The Mark–Helfrich and Mott–Gurney asymptotes meet at $C_lv^{l-1}=9N_t/(8N_c)$.

## Small and large $l$

Near $l=1$,

$$J_{\rm MH}=\frac98\varepsilon\mu\frac{N_c}{N_t}\frac{V^2}{L^3}\left[1+(l-1)\left(\ln\frac{3v}{4}+\frac56\right)+\dots\right].$$

For large $l$,

$$C_l=2^{l+1}e^{-3/2}\left(1+\frac{3}{8l}+\dots\right),$$

so the current varies as $(2v)^l$. It turns into a step at $v=1/2$, that is, at $V=qN_tL^2/(2\varepsilon)$.

Between these limits,

$$\frac{\partial\ln J_{\rm MH}}{\partial l}=\ln w+\frac1{l+1}+\frac1{2l+1}.$$

With $T_c$, $\mu$, $N_c$ and $V$ fixed, the apparent activation energy $-k\,\partial\ln J/\partial(1/T)$ is $-kT_c$ times this derivative.

**Thermal occupation.** Replacing the step by the Fermi function, for $l>1$ and $y^{1-1/l}\ll l-1$, changes $N_t$ to

$$N_t^*=N_t\,\frac{\pi/l}{\sin(\pi/l)}$$

in $n_t$, so $J_{\rm MH}$ is divided by $(N_t^*/N_t)^l$. The factor diverges as $l\to1$. At $l=1$ the integral over the traps gives instead $n_t=N_t\,y\ln(1+1/y)$, so the limit above belongs to step occupation.

## Numbers for a model film

Take $T$ = 300 K, $L$ = 200 nm and $V$ = 2 V. The following are assumed parameters of a model In-Ga-Zn oxide film:

- $T_c$ = 600 K, so $l$ = 2.00
- relative permittivity 10 and $\mu$ = 10 cm²/(V s)
- $N_c$ = 5 × 10¹⁸ cm⁻³ and $N_t$ = 2 × 10¹⁸ cm⁻³
- $n_0$ = 10¹³ cm⁻³

These give $v$ = 0.0138, $s$ = 9.77 and $C_l$ = 2.06. With step occupation, $J_{\rm MH}$ = 315 A/cm². The background correction is +0.115 and the free-charge correction −0.144, both relative to $J_{\rm MH}$. The region $y>1$ fills a fraction 3.6 × 10⁻⁶ of the film. The activation energy is 188 meV.

Each row below varies one parameter and holds the others fixed; for $l$, $T_c$ varies at fixed $T$. The entries are intersections of asymptotes.

| Parameter | Ohm's law takes over | Mott–Gurney law takes over |
|---|---|---|
| $V$ (V) | below 0.143 | above 31.7 |
| $L$ (nm) | above 749 | below 50.3 |
| $N_t$ (cm⁻³) | above 2.80 × 10¹⁹ | below 5.03 × 10¹⁷ |
| $N_c$ (cm⁻³) | below 2.55 × 10¹⁶ | above 7.91 × 10¹⁹ |
| $n_0$ (cm⁻³) | above 1.96 × 10¹⁵ | – |
| $l$ | above 3.46 | below 1.25 |

The permittivity enters $v$ through the product $\varepsilon V$, so its crossovers lie at the same ratios to the chosen value as those of $V$. The mobility multiplies all three laws and moves no crossover.

Fermi occupation lowers $J_{\rm MH}$ to 128 A/cm². It moves the ohmic crossover to 0.224 V and the Mott–Gurney crossover to 78.1 V, so the chosen voltage stays between them.